# Notes: singlet and triplet scattering lengths from photoelectrons in Si:P

## What I want from the readings

A slow electron meets a neutral donor. The two spins form a singlet or a triplet, and each state has its own s-wave scattering length, $a_s$ or $a_t$. I want both lengths, with errors, from the way momentum relaxation changes when the spins are polarised.

My model donor is hydrogenic, in a single isotropic band. Its nuclear spin is left out. I use:

- an assumed effective mass $m=$ 0.3 $m_e$ and an assumed $g=$ 2 for bound and free electrons;
- the static dielectric constant of silicon, $\varepsilon=$ 11.7 (Ioffe Institute, 300 K), which I assume to hold at the temperature of the run.

The effective Bohr radius is then
$$a_B=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{me^2},$$
which gives 2.06 nm. The lengths found below belong to this model.

## The run and its data

1. The donors come to spin equilibrium at $T=$ 1.5 K in a field $B$.
2. The field is removed, and I assume that no spin relaxes before the reading ends.
3. Weak light releases electrons from a small fraction of the donors, with kinetic energy $E=$ 0.1 meV.
4. I assume that their directions start with a small asymmetry at this fixed energy, the same for both spins, so that they carry a mean momentum. I record the initial decay rate $\nu$ of that momentum.

Removing the field matters. At 1 T the Landau spacing $\hbar eB/m$ would be 0.386 meV, which is larger than $E$. With the field off, I can use plane waves and spherical partial waves, and an exchange of spins costs no Zeeman energy.

The optical transition is taken to act on the orbital state alone, so a released electron keeps its donor's spin. The electron and donor polarisations are then equal, $P_e=P_d=P$, and
$$\Pi\equiv P_eP_d=\tanh^2\!\left(\frac{g\mu_BB}{2k_BT}\right).$$

The readings below are made for this exercise and rounded as data are. They stand for the neutral-donor part of the rate.

| $B$ (T) | $\Pi$ | $\nu$ (ns$^{-1}$) |
|---:|---:|---:|
| 0 | 0 | 6.92 |
| 1 | 0.176 | 6.24 |
| 2 | 0.510 | 4.71 |
| 3 | 0.761 | 3.53 |
| 5 | 0.956 | 2.74 |

Each rate has an independent standard error $u=$ 0.06 ns$^{-1}$. The neutral-donor density is $N=$ 10¹⁵ cm$^{-3}$, with a relative standard error $r_N$ of 2 percent. I take $E$, $T$ and $B$ as free of error.

## Separating the spin channels

The singlet projector, averaged over the product of the two spin states, gives the weights
$$w_s=\frac{1-\Pi}{4},\qquad w_t=\frac{3+\Pi}{4}.$$

Let $Q_s$ and $Q_t$ be the momentum-transfer cross-sections of the two channels, and let $v=\hbar k/m$ with $k=\sqrt{2mE}/\hbar$. All the electrons have speed $v$, whatever their direction. For independent elastic collisions with donors at rest,
$$\nu=Nv\,(w_sQ_s+w_tQ_t)=\nu_0-D\,\Pi .$$

This is a straight line in $\Pi$. Setting $\Pi=1$ isolates the triplet. Setting $\Pi=-3$ isolates the singlet algebraically, although no pair of polarisations has that product. Hence
$$NvQ_s=\nu_0+3D,\qquad NvQ_t=\nu_0-D .$$

With bars for means over the five readings and $S=\sum_i(\Pi_i-\bar\Pi)^2$, least squares gives
$$D=-\frac1S\sum_i(\Pi_i-\bar\Pi)(\nu_i-\bar\nu),\qquad \nu_0=\bar\nu+D\bar\Pi .$$

I find $\nu_0=$ 6.96 ns$^{-1}$ and $D=$ 4.44 ns$^{-1}$. The sum of squared residuals divided by $u^2$ is 2.46, below the 3 degrees of freedom, so I keep the straight line.

The cross-sections follow: $Q_s=$ 1870 nm² and $Q_t=$ 233 nm².

## What polarisation does to the phase shifts

The distant electron polarises the donor. In units of $a_B$ and $e^2/(4\pi\varepsilon_0\varepsilon a_B)$, a uniform field $F$ along $z$ changes the ground state $\psi_0$ by
$$\psi_1=-Fz\left(1+\frac r2\right)\psi_0 .$$

The second-order energy is $-\tfrac12\alpha F^2$, so
$$\alpha=\frac23\left\langle r^2\left(1+\frac r2\right)\right\rangle=\frac92 .$$

In ordinary units $\alpha=9a_B^3/2$. The tail of the potential is $-\alpha e^2/(8\pi\varepsilon_0\varepsilon r^4)$. Multiplied by $2m/\hbar^2$ it becomes $-\lambda^2/r^4$, with $\lambda^2=\alpha/a_B$.

To first order in this tail,
$$\tan\delta_l=\lambda^2k^2\int\frac{j_l(x)^2}{x^2}\,dx .$$

For $l=0$ I cut the integral at $x_0=kr_0$, inside which the short-range interaction acts:
$$\int_{x_0}^{\infty}\frac{\sin^2x}{x^4}\,dx=\frac1{x_0}-\frac{\pi}{3}+O(x_0).$$

The first term is linear in $k$ after multiplication by $\lambda^2k^2$, so it belongs to the scattering length. The second term does not depend on the cut. The O'Malley–Spruch–Rosenberg expansion has the same form with the full scattering length:
$$\tan\delta_0=-ak-\frac{\pi\alpha k^2}{3a_B}+O(k^3\ln k).$$

For $l=1$ the integral converges at the origin and gives
$$\tan\delta_1=\frac{\pi\alpha k^2}{15a_B}.$$
The short-range interaction adds terms of order $k^3$ here. I stop both phases at order $k^2$.

## From cross-section to scattering length

Momentum loss carries the weight $1-\cos\theta$, so the s and p waves interfere. With these two waves,
$$Q=\frac{4\pi}{k^2}\left[\sin^2(\delta_0-\delta_1)+2\sin^2\delta_1\right].$$

For each channel $j=s,t$ I define $\eta_j$ between 0 and $\pi/2$ by
$$\sin^2\eta_j=\frac{k^2Q_j}{4\pi}-2\sin^2\delta_1 .$$

The square leaves a sign open. The root $\delta_0-\delta_1=+\eta_j$ gives a negative length, and $\delta_0-\delta_1=-\eta_j$ can give a positive one. I assume positive lengths in both channels and take the second root:
$$a_j=\frac1k\left[\tan(\eta_j-\delta_1)-\frac{\pi\alpha k^2}{3a_B}\right].$$

Here $ka_B=$ 0.0579, $\eta_s=$ 0.350 and $\eta_t=$ 0.121. The results are

- $a_s=$ 12.3 nm, or 5.96 $a_B$;
- $a_t=$ 3.65 nm, or 1.77 $a_B$.

If I set $\alpha=0$ in the inversion, the triplet length becomes 2.10 $a_B$. That shift is more than five times the data error derived next.

## How the data errors carry through

The fitted rates $\nu_s=\nu_0+3D$ and $\nu_t=\nu_0-D$ are values of one fitted line at two places. Their relative variances and covariance are
$$c_{ss}=\frac{u^2}{\nu_s^2}\left[\frac15+\frac{(3+\bar\Pi)^2}{S}\right],\qquad
c_{tt}=\frac{u^2}{\nu_t^2}\left[\frac15+\frac{(1-\bar\Pi)^2}{S}\right],$$
$$c_{st}=\frac{u^2}{\nu_s\nu_t}\left[\frac15-\frac{(3+\bar\Pi)(1-\bar\Pi)}{S}\right].$$

An error in $N$ changes $\ln Q_s$ and $\ln Q_t$ by the same amount. It therefore adds $r_N^2$ to all three entries.

Differentiating the inversion at fixed $k$ gives the gain
$$G_j=\frac{\partial a_j}{\partial\ln Q_j}=\frac{kQ_j}{4\pi\sin(2\eta_j)\cos^2(\eta_j-\delta_1)} .$$

To first order in the errors, the covariance matrix of the lengths is
$$V_{ij}=G_iG_j\,(c_{ij}+r_N^2).$$

The standard errors are 0.085 $a_B$ for $a_s$ and 0.029 $a_B$ for $a_t$. Their correlation coefficient is 0.32.

These errors cover the data, not the truncation of the phase shift. The next term in the O'Malley–Spruch–Rosenberg expansion multiplies $-ak$ by $1+\Lambda$, where
$$\Lambda=\frac{4\alpha k^2}{3a_B}\ln(ka_B).$$

Put in by itself, this term would raise $a_s$ by 0.36 $a_B$ and $a_t$ by 0.11 $a_B$. Both shifts exceed the data errors. A further term in $k^3$, which sets the length scale inside the logarithm, is not determined by my readings. I therefore quote the lengths as parameters of the two-term model.

## The zero-energy law

As $k\to0$ at fixed scattering lengths, scattering becomes isotropic and each channel gives $4\pi a_j^2$. With the spin weights,
$$\sigma=\pi(a_s^2+3a_t^2)-\pi(a_s^2-a_t^2)P_eP_d .$$

Both coefficients have the form $\pi(a_s^2+na_t^2)$, with $n=3$ for the first and $n=-1$ for the second. Their standard error is
$$2\pi\sqrt{a_s^2V_{ss}+n^2a_t^2V_{tt}+2n\,a_sa_tV_{st}} .$$

| Coefficient | Value (nm²) | Standard error (nm²) |
|---|---:|---:|
| $\pi(a_s^2+3a_t^2)$ | 602 | 15 |
| $\pi(a_s^2-a_t^2)$ | 434 | 13 |

At full parallel polarisation the triplet remains, with $\sigma=4\pi a_t^2$. The inferred lengths make the unpolarised cross-section 3.59 times as large.

The theoretical electron–hydrogen lengths, scaled to the donor, are 5.97 $a_B$ for the singlet and 1.77 $a_B$ for the triplet. Each inferred length agrees with its scaled value within its data error.